\section*{Scharfetter-Gummel fluxes for charged-dopant drift and diffusion}

\section{A peak that moves too far}

A low-dose boron profile in silicon has its maximum at a depth of 100 nm. After 30 s at 1000~$^\circ$C in the model below, the maximum is at 83 nm. The largest boron diffusivity in the model is $1.5\times10^{-14}$ cm$^2$/s $=1.5$ nm$^2$/s, so the diffusion length is at most $\sqrt{2\times1.5\times30}=9.5$ nm, and diffusion alone would broaden a symmetric peak, not carry it 17 nm to one side. An older arsenic layer ends near 80 nm. Its electric field attracts the negative boron ions, which pile up at its edge. The implanted peak does not travel there: a new maximum grows at the edge and overtakes it between 10 and 15 s, while the old one sinks and recedes to 108 nm.

A numerical scheme must reproduce this pile-up without creating dopant, producing negative concentrations, or driving a current through a profile already in equilibrium. The obvious discretization meets the first demand and fails the other two. The way it fails leads to a better one.

\section{The equation and its equilibrium}

Let $C(x,t)$ be the concentration of ions of charge $zq$, with $q>0$, in a prescribed potential $\psi(x)$. For dilute ions the electrochemical potential is $k_BT\ln C+zq\psi$ plus a constant. The flux is minus its gradient times $C$ and the mobility per unit force, which is $D/k_BT$ by the Einstein relation. With $u=zq\psi/k_BT$,
\begin{equation}
J=-D\left(\frac{\partial C}{\partial x}+C\frac{\partial u}{\partial x}\right),\qquad
\frac{\partial C}{\partial t}=-\frac{\partial J}{\partial x}.
\label{eq:pde}
\end{equation}
Here $D(x)>0$ may vary, and $J=0$ at both ends. The product rule gives $\partial_x(Ce^u)=e^u(\partial_xC+C\partial_xu)$, hence
\begin{equation}
J=-De^{-u}\frac{\partial}{\partial x}\left(Ce^u\right).
\label{eq:slot}
\end{equation}
The flux vanishes everywhere precisely when $Ce^u$ is constant, that is, for the Boltzmann profile $C\propto e^{-u}$.

\section{What central differences do}

Divide the interval into cells of width $w_i$ with concentrations $C_i$ at their centres. Let $h$ be the distance between neighbouring centres and $\delta=u_{i+1}-u_i$. Replacing the derivatives in \eqref{eq:pde} by differences and $C$ by the mean of its neighbours gives
\begin{align}
J^{\rm c}&=-\frac Dh\left[C_{i+1}-C_i+\frac{\delta}{2}(C_i+C_{i+1})\right]\nonumber\\
&=\frac Dh\left[\left(1-\frac\delta2\right)C_i-\left(1+\frac\delta2\right)C_{i+1}\right].
\end{align}
For $\delta>2$ the first coefficient is negative: more dopant on the left produces more flux from right to left, taken from a neighbour that may be empty.

Take five cells with $w=h=D=1$, $\delta=4$ on every edge and $\Delta t=0.1$, with unit concentration in the middle cell and none elsewhere. The coefficients are $-1$ and $3$. An implicit step, which evaluates the fluxes at the new time, gives
\begin{align*}
0.9C_1-0.3C_2&=0, & 0.1C_1+1.2C_2-0.3C_3&=0,\\
0.1C_2+1.2C_3-0.3C_4&=1, & 0.1C_3+1.2C_4-0.3C_5&=0,\\
0.1C_4+1.3C_5&=0.
\end{align*}
The last equation gives $C_5=-C_4/13$, and the fourth then gives $C_4=-0.0818C_3$. The first two give $C_2=0.2432C_3$. The third becomes $1.2489C_3=1$, so $C_3=0.801$ and $C_4=-0.065$. The equations add up to $\sum_iC_i=1$: dose is conserved although a concentration is negative.

The second failure is present even for small $\delta$. Insert $C_i=1$, $C_{i+1}=e^{-\delta}$:
\begin{align}
\frac{hJ^{\rm c}}D
&=2e^{-\delta/2}\left[\sinh\frac\delta2-\frac\delta2\cosh\frac\delta2\right]
\simeq-\frac{\delta^3}{12}e^{-\delta/2}.
\end{align}
The approximation uses $\sinh a-a\cosh a=-a^3/3+O(a^5)$. Equilibrium therefore carries a spurious flux. Both faults come from assuming that $C$ is linear across an edge, when a drift field makes it exponential.

\section{Solving the edge instead}

Assume that $J$ and $D$ are constant between two centres and that $u$ is linear there. With $s$ the distance from the left centre, \eqref{eq:slot} gives
\begin{align}
C_{i+1}e^{u_{i+1}}-C_ie^{u_i}
&=-\frac JD\int_0^h e^{u_i+\delta s/h}\,ds
=-\frac{Jh}{D}e^{u_i}\frac{e^\delta-1}{\delta}.
\end{align}
Divide by $e^{u_i}$ and solve for $J$:
\begin{equation}
J=\frac Dh\,\frac{\delta}{e^\delta-1}\left(C_i-e^\delta C_{i+1}\right).
\end{equation}
Define $B(s)=s/(e^s-1)$, with $B(0)=1$. Since
\begin{equation}
e^\delta B(\delta)=\frac{\delta}{1-e^{-\delta}}
=\frac{-\delta}{e^{-\delta}-1}=B(-\delta),
\label{eq:identity}
\end{equation}
the Scharfetter-Gummel flux is
\begin{equation}
J=\frac Dh\left[B(\delta)C_i-B(-\delta)C_{i+1}\right].
\label{eq:sg}
\end{equation}
Both values of $B$ are positive for either sign of $\delta$. For $C_{i+1}=e^{-\delta}C_i$, identity \eqref{eq:identity} makes the two terms cancel, whatever the value of $D$ on the edge.

For small $\delta$, $B(\delta)=1-\delta/2+\delta^2/12+\cdots$, and the central flux returns to first order in $\delta$. For large positive $\delta$, $B(\delta)\to0$ and $B(-\delta)\to\delta$, so $J\to-D\delta C_{i+1}/h$: the drift carries what is upstream.

As a test of \eqref{eq:sg}, the constant-flux equation was integrated from $C=2$ for $\delta=0,\pm0.3,\pm5$, using the flux computed for a right-hand value of 0.7. It arrived at 0.7 within $10^{-7}$ each time. For 40 irregular cells with random $u$ between $-10$ and $10$, the largest Boltzmann flux was $1.8\times10^{-15}$ of the one-way flux, which is round-off.

\section{Why the time step is implicit}

Let $a_i$ and $b_i$ be the coefficients of $C_i$ and $C_{i+1}$ in \eqref{eq:sg}, including $D/h$, on the edge to the right of cell $i$. Set them to zero outside the domain. An explicit step multiplies the old $C_i$ by $1-\Delta t(a_i+b_{i-1})/w_i$, which is negative when $\Delta t$ is too large. In the boron example, with 0.5 nm cells, this limits the step to 0.083 s. Without a field the limit is $h^2/2D$, so halving the mesh width costs a factor of four.

Evaluate the fluxes at the new time instead. With $C^0$ the old concentration,
\begin{align}
&\left[w_i+\Delta t(a_i+b_{i-1})\right]C_i
-\Delta t\,a_{i-1}C_{i-1}-\Delta t\,b_iC_{i+1}=w_iC_i^0.
\label{eq:step}
\end{align}
This tridiagonal system is solved with work proportional to the number of cells.

\emph{Dose.} Sum \eqref{eq:step} over $i$. Each $a_iC_i$ appears once with a plus sign, as a loss from cell $i$, and once with a minus sign, as a gain of cell $i+1$; the same holds for each $b_iC_{i+1}$. Thus $\sum_iw_iC_i=\sum_iw_iC_i^0$.

\emph{Positivity.} Write the matrix as $P-N$, where $P$ is its positive diagonal and $N\ge0$ holds the neighbour terms. Column $j$ of $NP^{-1}$ has the sum
\begin{equation}
\frac{\Delta t(a_j+b_{j-1})}{w_j+\Delta t(a_j+b_{j-1})}<1 .
\end{equation}
The geometric series therefore converges:
\begin{equation}
(P-N)^{-1}=P^{-1}\sum_{k=0}^{\infty}(NP^{-1})^k.
\end{equation}
Every term is nonnegative. Neighbouring cells are linked in both directions, so some power $k$ connects any two cells, and every entry of the inverse is positive. Nonnegative data that are not all zero become positive everywhere after one step, for any $\Delta t>0$. With central fluxes and $|\delta|>2$, $N$ has negative entries and the proof fails. In the five-cell case the new scheme has a smallest concentration of $+2.0\times10^{-5}$.

These are statements of exact arithmetic. Tests on 40 irregular cells, with random $u$ between $-3$ and $3$, $D$ between 0.1 and 10, widths between 0.5 and 1.5, and $\Delta t=10^{-3}$, 1 and $10^3$, started from a unit concentration in each cell in turn. All results were positive and kept the dose within a relative $10^{-8}$.

\section{Pile-up without spurious growth}

Positivity does not mean that $C$ stays below its initial maximum; attraction may raise it. The quantity that cannot overshoot is $r_i=C_i/C_i^*$, with $C_i^*=e^{-u_i}$. By \eqref{eq:identity}, $a_iC_i^*=b_iC_{i+1}^*\equiv g_i>0$, so the edge flux is $g_i(r_i-r_{i+1})$ and the step reads
\begin{equation}
w_iC_i^*(r_i-r_i^0)=\Delta t\left[g_{i-1}(r_{i-1}-r_i)-g_i(r_i-r_{i+1})\right].
\label{eq:r}
\end{equation}
Where the new $r$ is largest, the right side is not positive, so the new maximum cannot exceed the old one. The same argument with reversed signs bounds the minimum.

Multiply \eqref{eq:r} by $r_i$ and sum. Each edge contributes $-g_i(r_i-r_{i+1})^2$. With $r(r-r^0)=\frac12[r^2-(r^0)^2+(r-r^0)^2]$,
\begin{align}
\sum_iw_iC_i^*\left[r_i^2-(r_i^0)^2\right]
={}&-\sum_iw_iC_i^*(r_i-r_i^0)^2\nonumber\\
&-2\Delta t\sum_ig_i(r_i-r_{i+1})^2\le0.
\end{align}
The decrease stops when $r$ is uniform, which is the Boltzmann profile with the given dose. If the potential changes between steps, dose and positivity survive, but the target $C^*$ moves and this decay holds within each step for that step's $C^*$.

\section{What the guarantees leave open}

On a uniform mesh in a constant field, \eqref{eq:sg} describes a random walk with jump rates $DB(\delta)/h^2$ to the right and $DB(-\delta)/h^2$ to the left. From \eqref{eq:identity},
\begin{align}
B(-\delta)-B(\delta)&=(e^\delta-1)B(\delta)=\delta,\\
B(-\delta)+B(\delta)&=\delta\frac{e^\delta+1}{e^\delta-1}=\delta\coth\frac\delta2.
\end{align}
The mean velocity is $v=-D\delta/h$, the correct drift. The variance grows at the rate $D\delta\coth(\delta/2)$, which corresponds to a diffusivity $D(\delta/2)\coth(\delta/2)\simeq D(1+\delta^2/12)$. At $\delta=4$ it is about twice the true one: the result is positive but too broad.

The implicit step adds its own spreading. If $L$ generates the decay $e^{-tL}$, then
\begin{equation}
(1+\Delta tL)^{-1}=\int_0^\infty e^{-s}e^{-s\Delta tL}\,ds .
\end{equation}
One step averages the evolution over a random time $s\Delta t$ with mean $\Delta t$ and variance $\Delta t^2$. Far from the ends, the variance of position therefore grows per step by
\begin{equation}
D\delta\coth(\delta/2)\,\Delta t+v^2\Delta t^2 .
\end{equation}
A test with $h=D=1$, $\delta=1.5$, $\Delta t=2$ and five steps on 801 cells confirmed the total variance within $10^{-7}$.

For smooth profiles on a uniform mesh the error is of second order in $h$ and first order in $\Delta t$. A Gaussian with $D=\partial_xu=1$ and initial variance 1, followed for a time 2, gave largest errors of $1.49\times10^{-3}$, $3.75\times10^{-4}$ and $9.4\times10^{-5}$ for $h=0.4$, 0.2 and 0.1, with time integrated by a matrix exponential. The last ratio is 3.99. Halving the implicit step from 0.02 to 0.01 at $h=0.2$ reduced the time error by a factor of 1.99.

\section{Boron at an arsenic edge}

Let the fixed, ionized arsenic concentration be $N(x)=\frac12N_0\,\mathrm{erfc}[(x-80)/15]$, with $x$ in nm and $N_0=5\times10^{19}$ cm$^{-3}$. With $n=n_ie^{q\psi/k_BT}$ and $p=n_ie^{-q\psi/k_BT}$, local neutrality $n-p=N$ gives $2n_i\sinh(q\psi/k_BT)=N$. For boron, $z=-1$, so
\begin{equation}
u=-\operatorname{asinh}\frac{N}{2n_i},\qquad
D=D_0+D_p\frac p{n_i}=D_0+D_pe^u.
\end{equation}
Take $n_i=10^{19}$ cm$^{-3}$, $D_0=0.1$ and $D_p=1.4$ nm$^2$/s. On the plateau $n/n_i=(5+\sqrt{29})/2=5.19$, $u=-1.65$, and $D=0.1+1.4/5.19=0.37$ nm$^2$/s. The boron dose is $2\times10^{12}$ cm$^{-2}$, initially Gaussian with a straggle of 40 nm, in a closed interval of 300 nm. The run uses 600 cells and 300 steps of 0.1 s. In units of $10^{17}$ cm$^{-3}$:

\begin{center}
\begin{tabular}{cccc}
Depth (nm) & Initial & Final & Final, no drift\\
70 & 1.52 & 1.60 & 1.52\\
80 & 1.77 & 1.94 & 1.77\\
90 & 1.95 & 1.87 & 1.93\\
100 & 2.01 & 1.81 & 1.96\\
110 & 1.95 & 1.84 & 1.90
\end{tabular}
\end{center}

The last column keeps $D(x)$ fixed and removes the drift term alone. Drift makes the peak near 83 nm and leaves a dip near 97 nm, where ions have been drawn away; the remnant of the implanted peak survives as a lower maximum of 1.84 near 108 nm.

The dose shallower than 80 nm rises from $6.08$ to $6.32\times10^{11}$ cm$^{-2}$, a gain of $2.3\times10^{10}$; without drift the gain is $0.39\times10^{10}$. The initial flux at 80 nm explains both. There $N/2n_i=1.25$, so $e^u=0.351$, $D=0.591$ nm$^2$/s and $\partial_xu=0.0587$ nm$^{-1}$. The drift speed is $0.0347$ nm/s, or 1.04 nm in 30 s. Multiplied by $1.77\times10^{17}$ cm$^{-3}$, this is $1.8\times10^{10}$ cm$^{-2}$. The initial slope, $1.77\times10^{17}\times20/40^2=2.2\times10^{15}$ cm$^{-3}$/nm, adds $0.39\times10^{10}$ by diffusion. The sum, $2.2\times10^{10}$, is within 5\% of the computed gain.

The arsenic side finally holds 31.6\% of the boron, against 62.8\% in equilibrium. A sharp step would give $80\times5.19/(80\times5.19+220)=65\%$; the smooth edge lowers it. The anneal is far too short for equilibrium.

The relative dose error is $-1.1\times10^{-14}$. Halving the mesh width or the time step moves the gain by less than 0.01\%. A separate nonconservative discretization with adaptive time steps agrees in profile within $10^{-4}$ of the peak. Here $|\delta|\le0.033$, so central differences would also have positive coefficients; their Boltzmann residual is $2.9\times10^{-6}D C_i/h$. On a coarser mesh or at a steeper edge this residual grows. The central coefficients would stay positive on any mesh here, since $u$ changes by only 1.65 in all; a negative one needs a potential step above $2k_BT/q$.

One implicit step of 30 s changes the gain by only $-2.5\%$. This is not evidence that such a step resolves the profile. Exact and implicit evolution agree to first order in time, and the gain is still nearly proportional to time.

\section{The model beside a real anneal}

The dose is in the regime of threshold-adjust implants. The diffusivities and $n_i$ are rough typical values for silicon at this temperature. The arsenic is assumed to have been annealed before the boron was implanted. The following shifts refer to the gain, each with the other settings fixed.

Implant damage gives the largest increase of the gain among the changes tried. Suppose each boron ion leaves one excess interstitial, which diffuses to a surface sink at distance $R=100$ nm, and that boron diffusivity scales with the interstitial concentration. Let $Q$ be the boron dose, $G$ the product of interstitial diffusivity and equilibrium concentration, and $s(t)$ the excess interstitial concentration divided by its equilibrium value. The flux to the sink is about $Gs/R$, and its time integral must equal $Q$. The extra anneal time $\int s\,dt$ is therefore $QR/G$. With a rough $G=5\times10^6$ cm$^{-1}$s$^{-1}$ this is 4 s, and the gain rises by 13\%, in line with $4/30$. This treats the excess as uniform in depth. Since it falls towards the surface sink, the extra time at 80 nm is nearer 3 s and the gain rises by about 10\%, or by about 11\% if the interstitial gradient is also allowed to drive boron-interstitial pairs towards the surface. If arsenic and boron are annealed together, the arsenic damage must be added and this estimate no longer applies.

Lowering $n_i$ to $7\times10^{18}$ cm$^{-3}$ reduces the gain by 10\%, although the well deepens: at 80 nm the lower diffusivity outweighs the steeper potential, and the drift speed falls to 0.031 nm/s. Letting the arsenic edge spread with a constant diffusivity of $5.2\times10^{-15}$ cm$^2$/s gives $-5\%$; the field acting on the arsenic itself brings this to $-10\%$. A concentration-dependent arsenic diffusivity with the field gives $-7\%$ for $0.1\,n/n_i$ nm$^2$/s and $-11\%$ for $0.16+0.11\,n/n_i$ nm$^2$/s. Solving Poisson's equation gives $-1.2\%$, and boron's feedback on the potential $+1.0\%$. The zero shift printed for electron degeneracy comes from correcting the potential at fixed electron density. If neutrality is solved again with the leading correction, the gain rises by 0.7\% with $n_i$ kept as the Boltzmann prefactor; with Fermi statistics and $n_i$ defined as the density at which $n=p$, it rises by 1.4\%. The steeper potential slightly outweighs the lower diffusivity. A perfectly absorbing surface would remove $4\times10^9$ cm$^{-2}$, which is 0.2\% of the dose but 17\% of the gain. It leaves from the arsenic side, so the gain would fall by about that much.

The largest field is $7\times10^4$ V/cm. Over a 0.3 nm jump it changes the ion energy by $0.02k_BT$, so drift linear in the field is adequate. Band-gap narrowing, dopant pairing, clustering and temperature ramps are left out and not estimated. The gain is thus known far better as a solution of the equation than as a prediction for a wafer. The numerical output follows.

\section*{Computed results}
\begin{verbatim}
temperature = 1273.15 K; thermal voltage = 0.10971 V
intrinsic density n_i = 1.00e+19 cm^-3
boron D_0 = 1.00e-15, D_p = 1.40e-14 cm^2/s
arsenic plateau = 5.00e+19 cm^-3
arsenic edge = 80.0 nm; erfc width = 15.0 nm
boron dose = 2.00e+12 cm^-2; anneal = 30.0 s
boron depth = 100.0 nm; straggle = 40.0 nm
domain = 300.0 nm; cells = 600; cell width = 0.50 nm
time step = 0.100 s; explicit limit = 0.0833 s
plateau n/n_i = 5.1926; reduced boron energy = -1.6472
plateau boron diffusivity = 3.696e-15 cm^2/s
largest field = 7.221e+04 V/cm
field energy over a 0.3 nm jump / kT = 0.0197
largest |du| per edge = 0.03291
Boltzmann residual, SG / one-way flux = 4.63e-16
Boltzmann residual, central (units D C/h) = 2.92e-06
rough-potential SG residual / one-way flux = 1.83e-15
five-cell demo: du = 4.0, D dt/h^2 = 0.1
five-cell minimum: SG = 1.986e-05, central = -6.547e-02
Gaussian errors, h=0.4,0.2,0.1: 1.491e-03, 3.754e-04, 9.406e-05
error ratio on halving: mesh = 3.991, time = 1.990
depth (nm): boron initial, final, final without drift (cm^-3)
  50: 9.1897e+16, 9.2538e+16, 9.2268e+16
  70: 1.5151e+17, 1.6031e+17, 1.5172e+17
  80: 1.7713e+17, 1.9393e+17, 1.7731e+17
  90: 1.9454e+17, 1.8728e+17, 1.9251e+17
  100: 2.0071e+17, 1.8097e+17, 1.9608e+17
  110: 1.9454e+17, 1.8360e+17, 1.8966e+17
  150: 9.1897e+16, 9.3214e+16, 9.3214e+16
final boron peak = 1.9666e+17 cm^-3 at 83.25 nm
minimum final boron = 2.484e+12 cm^-3
relative dose error = -1.08e-14
arsenic-side dose: 6.08434e+11 -> 6.31729e+11 cm^-2
arsenic-side gain = 2.3295e+10 cm^-2
gain without drift = 3.8752e+09 cm^-2
gain by independent solver = 2.3296e+10 cm^-2
largest profile difference / peak = 9.24e-05
gain shift: half mesh = 0.0076 %
gain shift: half time step = 0.0034 %
gain shift: one 30 s step = -2.47 %
arsenic-side share: final = 31.586 %
arsenic-side share: equilibrium = 62.828 %
Debye length = 1.883 nm; N_c = 2.462e+20 cm^-3
arsenic diffusivity used = 5.19e-15 cm^2/s
equivalent extra time from implant damage = 4.00 s
gain shift: boron feedback on potential = 1.00 %
gain shift: space charge (Poisson) = -1.15 %
gain shift: arsenic spreading = -5.32 %
gain shift: electron degeneracy = -0.00 %
gain shift: n_i lowered to 7e18 cm^-3 = -9.70 %
gain shift: transient enhanced diffusion = 13.34 %
absorbing-surface dose loss = 4.006e+09 cm^-2
\end{verbatim}
